# Logarithmic divergence of evanescent decay in a side-coupled tight-binding chain

## One cell

Take a chain orbital of energy $e_0$ coupled by a real matrix element $v\neq0$ to a side orbital of energy $e_s$. Measure energies from the side level,

$$\delta=E-e_s,\qquad \Delta=e_0-e_s .$$

Drive the chain orbital with a unit source at energy $E$. The amplitudes $a$ (chain) and $b$ (side) obey

$$(\delta-\Delta)a-vb=1,\qquad \delta\,b-va=0 .$$

For $\delta\ne0$ the second equation gives $b=va/\delta$, and then

$$a=\frac{\delta}{\delta(\delta-\Delta)-v^2}\;\longrightarrow\;-\frac{\delta}{v^2}\qquad(\delta\to0).$$

At the side level the chain orbital does not respond: the side orbital takes up an amplitude that cancels the source. If a wave must pass through many such cells, linked by a hopping $t$, each cell should contribute a factor of about $t|\delta|/v^2$. An amplitude falling by that factor per cell has a decay constant, times the cell length, of $\ln[v^2/(t|\delta|)]$. The theorem makes this precise.

## Assumptions and theorem

Sites $n$ have spacing $a$ (amplitudes carry an index, $a_n$). The orbitals are orthonormal, the chain hopping is $-t$ with $t>0$, and each side orbital couples to its own site alone, with $v>0$:

$$E a_n=e_0a_n-t(a_{n+1}+a_{n-1})+v b_n,\qquad E b_n=e_sb_n+v a_n. \tag{1}$$

The signs of $t$ and $v$ cost no generality: reversing the sign of $a_n$ on alternate sites, together with $b_n$, reverses $t$ and shifts $k$ by $\pi/a$, while reversing all $b_n$ reverses $v$. Bloch solutions are proportional to $\lambda^n$ with $\lambda=e^{ika}$. For complex $k$, define $\kappa\ge0$ by $|\lambda|=e^{\pm\kappa a}$.

**Theorem.** Under these assumptions:

(a) $e_s$ lies in a gap of the real bands.

(b) As $\delta\to0$ from either side,

$$\kappa a=\ln\frac{v^2}{t|\delta|}+\frac{\Delta\,\delta}{v^2}-\frac{v^2+t^2+\Delta^2/2}{v^4}\,\delta^2+O(\delta^3). \tag{2}$$

(c) At $\delta=0$ equations (1) have no nonzero solution on the infinite chain, so no finite complex $k$ belongs to this energy.

**Proof of (a).** For $\delta\neq0$ insert $b_n=va_n/\delta$ into the chain equation and use $e_0-E=\Delta-\delta$:

$$a_{n+1}+a_{n-1}=2X a_n,\qquad X(\delta)=\frac{1}{2t}\left(\Delta-\delta+\frac{v^2}{\delta}\right). \tag{3}$$

Hence $\lambda+1/\lambda=2X$, or $\cos ka=X$. A real $k$ requires $|X|\le1$, but $|X|\to\infty$ as $\delta\to0$. This excludes a neighbourhood of $e_s$ from the bands; part (c) excludes $e_s$ itself.

The gap edges follow from the slope

$$X'(\delta)=-\frac{1}{2t}\left(1+\frac{v^2}{\delta^2}\right)<0 .$$

For $\delta>0$, $X$ falls from $+\infty$ and first meets a band at $X=1$, where $k=0$. For $\delta<0$, it falls towards $-\infty$ as $\delta\to0$ and leaves the lower band at $X=-1$, where $k=\pi/a$. Multiplying $X=\pm1$ by $2t\delta$ gives $\delta^2-(\Delta\mp2t)\delta-v^2=0$. The positive root for $X=1$ and the negative root for $X=-1$ are the edges:

$$E_c-e_s=\tfrac12\left[\Delta-2t+\sqrt{(\Delta-2t)^2+4v^2}\right],$$
$$E_v-e_s=\tfrac12\left[\Delta+2t-\sqrt{(\Delta+2t)^2+4v^2}\right]. \tag{4}$$

**Proof of (b).** In the gap $\lambda$ is real, with the sign of $X$, and $\cosh\kappa a=|X|$. Factor out the singular term:

$$2|X|=\frac{v^2}{t|\delta|}\,(1+y),\qquad y=\frac{\Delta\delta-\delta^2}{v^2}.$$

For large $x$, $\sqrt{x^2-1}=x-1/(2x)+O(x^{-3})$, so

$$\operatorname{arcosh}x=\ln\!\left(x+\sqrt{x^2-1}\right)=\ln2x-\frac{1}{4x^2}+O(x^{-4}).$$

With $x=|X|$ the correction is $-t^2\delta^2/v^4$ to second order. Also

$$\ln(1+y)=y-\frac{y^2}{2}+\dots=\frac{\Delta\delta}{v^2}-\frac{\delta^2}{v^2}-\frac{\Delta^2\delta^2}{2v^4}+O(\delta^3).$$

Adding the pieces gives (2).

**Proof of (c).** At $\delta=0$ the side equation reads $va_n=0$, so every $a_n$ vanishes. The chain equation then reads $vb_n=0$, so every $b_n$ vanishes. $\square$

**Remark on the regime.** The leading logarithm needs $|\delta|\ll v^2/t$ and $|y|\ll1$. As $v\to0$ this window closes, and at $v=0$ the chain has no singularity at $e_s$. The limits $v\to0$ and $\delta\to0$ therefore cannot be exchanged. The level difference $\Delta$ does not affect the leading term; it makes the divergence slightly asymmetric. The real part of $k$ jumps from $\pi/a$ to $0$ as $E$ rises through $e_s$, so the evanescent branches from the two gap edges run to infinity instead of joining at a finite $\kappa$.

For $\Delta=1$ eV, $t=3$ eV and $v=5$ eV, a direct eigenproblem for $\lambda$, without elimination of the side orbital, gives $\kappa a=2.1055$, $4.4263$, $6.7258$ and $9.0281$ at $\delta=1$, $0.1$, $0.01$ and $0.001$ eV. The leading logarithm gives $2.1203$, $4.4228$, $6.7254$ and $9.0280$. Each decade adds nearly $\ln10=2.3026$. At $\delta=+1$ eV, (2) gives $2.1203+0.0400-0.0552=2.1051$; at $\delta=-1$ eV it is less close, $2.0251$ against the exact $2.0194$.

## Finite barriers

**Proposition 1.** At $E=e_s$ the Green function of $N$ isolated cells has finite range.

*Proof.* Let $C$ be the chain matrix measured from $e_s$, with $\Delta$ on the diagonal and $-t$ beside it. In the order chain, side,

$$e_s-H=\begin{pmatrix}-C&-v\\-v&0\end{pmatrix},\qquad (e_s-H)^{-1}=\begin{pmatrix}0&-1/v\\-1/v&C/v^2\end{pmatrix},$$

as multiplication confirms. Chain-chain elements vanish; side-side elements stop at nearest neighbours, where their size is $t/v^2$. $\square$

**Proposition 2.** For $\delta\ne0$ in the gap, the element between the end chain sites obeys

$$|G_{1N}|=\frac{\sinh\kappa a}{t\,\sinh[(N+1)\kappa a]} . \tag{5}$$

*Proof.* Eliminating the side orbitals leaves a tridiagonal matrix with diagonal $\delta-\Delta-v^2/\delta=-2tX$ and off-diagonal $t$. Its inverse has a corner element of size $t^{N-1}/|D_N|$, where $D_N$ is the determinant. Expansion along the last row gives $D_N=-2tXD_{N-1}-t^2D_{N-2}$. With $D_N=(-t)^NU_N$ this becomes

$$U_N=2XU_{N-1}-U_{N-2},\qquad U_0=1,\quad U_1=2X.$$

Since $\sinh[(N+1)\theta]+\sinh[(N-1)\theta]=2\cosh\theta\,\sinh N\theta$, the solution has $|U_N|=\sinh[(N+1)\theta]/\sinh\theta$ with $\theta=\kappa a$. $\square$

As $\delta\to0$, (5) tends to $t^{-1}(t|\delta|/v^2)^N$. Now attach an electrode to each end chain site, giving it an energy-independent broadening $\Gamma$. The transmission is $T=\Gamma^2|G_{1N}|^2$, with $i\Gamma/2$ added to the end diagonal elements. These elements grow as $v^2/|\delta|$, so the addition drops out at leading order:

$$T\to\left(\frac{\Gamma}{t}\right)^2\left(\frac{t|\delta|}{v^2}\right)^{2N}. \tag{6}$$

An infinite $\kappa$ thus means a transmission zero of order $2N$ at one energy. It does not block a finite range of energies.

## Tunnelling mass

Just below $E_c$, write $\delta_c=E_c-e_s$. Then $X\approx1+|X'(\delta_c)|(E_c-E)$, while $\cosh\kappa a\approx1+\kappa^2a^2/2$. Comparison with $\kappa^2=2m(E_c-E)/\hbar^2$ gives

$$m=\frac{\hbar^2}{2ta^2}\left(1+\frac{v^2}{\delta_c^2}\right). \tag{7}$$

Farther into the gap one may keep the parabolic form by defining $m(E)=\hbar^2\kappa^2/[2(E_c-E)]$. At $e_s$ the denominator is finite, so this mass diverges as the square of the logarithm. No constant mass can represent the branch there.

## A barrier in an electric field

Let all levels rise by $u>0$ per cell, with site $n$ at $(n-\tfrac12)a$. If $\delta$ is the value at the interface, site $n$ has $\delta_n=\delta-u(n-\tfrac12)$. The side level is crossed at $z=\delta/u$ cells from the interface.

**Proposition 3.** If $|2X_n|\gg1$ throughout and several cells lie on each side of the crossing, then approximately

$$-\ln(t|G_{1N}|)\simeq\int_0^{Na}\kappa\,dx-\ln|2\cos\pi z| . \tag{8}$$

*Derivation.* The determinant is dominated by its diagonal product, so the left side is $\sum_n\ln|2X_n|\simeq\sum_n\kappa(\delta_n)a$. Split $\kappa a$ into $-\ln|\delta_n|$ and a smooth part. For the smooth part the sum is a midpoint rule for the integral. The singular part needs the product

$$P=\prod_{n=1}^N|z-n+\tfrac12|=\left|\frac{\Gamma(z+\frac12)}{\Gamma(z+\frac12-N)}\right|
=\frac{\Gamma(z+\tfrac12)\,\Gamma(N-z+\tfrac12)\,|\cos\pi z|}{\pi}.$$

Here $\Gamma(\cdot)$ is the gamma function, and the last step uses $\Gamma(w)\Gamma(1-w)=\pi/\sin\pi w$. Stirling's formula, $\ln\Gamma(x+\tfrac12)\simeq x\ln x-x+\tfrac12\ln2\pi-1/(24x)$, gives to leading order

$$\ln P\simeq z\ln z-z+(N-z)\ln(N-z)-(N-z)+\ln|2\cos\pi z| .$$

All terms but the last equal $\int_0^N\ln|z-x'|\,dx'$. Since $\ln|\delta_n|$ enters with a minus sign, (8) follows. $\square$

The integral is finite because a logarithm is integrable. The second term records where the crossing falls relative to the sites. If a site sits at resonance, $\cos\pi z=0$ and transmission vanishes; midway between sites, $|G_{1N}|$ is doubled.

The mean of this term over a period is zero. Put $J=\int_0^1\ln(2\sin\pi y)\,dy$, which is the same mean with a shifted origin. Since $2\sin\pi y=[2\sin(\pi y/2)][2\cos(\pi y/2)]$, and each factor's logarithm integrates to $J$ by rescaling and symmetry, $J=2J$ and $J=0$.

## What removes the divergence

**Hopping between side orbitals.** Let neighbouring side orbitals be coupled by $-s$, and write $c=\cos ka$. The two Bloch equations combine to

$$(\delta-\Delta+2tc)(\delta+2sc)=v^2 .$$

For small $s$ and $\delta$, $|c|$ is large. Dropping $\delta(\delta-\Delta)$ beside $v^2$, and $2sc(\delta-\Delta)$ beside $4tsc^2$, leaves $4tsc^2+2t\delta c-v^2=0$. For $s>0$ set $2c=qv/\sqrt{ts}$ and $\eta=\delta/(2v\sqrt{s/t})$. Then $q^2+2\eta q-1=0$, whose smaller root has magnitude $\sqrt{\eta^2+1}-|\eta|=e^{-\operatorname{arsinh}|\eta|}$. With $\kappa a\simeq\ln|2c|$,

$$\kappa a\simeq\ln\frac{v}{\sqrt{ts}}-\operatorname{arsinh}\frac{|\delta|}{2v\sqrt{s/t}} . \tag{9}$$

For $|\eta|\gg1$ this returns to $\ln[v^2/(t|\delta|)]$; at $\delta=0$ it is finite. For $s<0$, with $|s|$ in the definitions, the equation is $q^2-2\eta q+1=0$. When $|\eta|<1$ its roots are complex with $|q|=1$, so $\kappa a$ has a plateau at $\ln[v/\sqrt{t|s|}]$.

The width of the affected region is set by $v\sqrt{|s|/t}$. It grows as the square root of $|s|$, so a small hopping acts over a wide energy range.

**Coupling to neighbouring chain sites.** If each side orbital also couples by $w$ to the two adjacent chain sites, $v$ becomes $v+2wc$. At $\delta=0$ the condition is $(v+2wc)^2=0$, so $c=-v/(2w)$. For $v>2|w|$ this gives the finite value $\kappa a=\operatorname{arcosh}[v/(2|w|)]$. The transmission zero is weakened but not removed. In a finite film $v$ in Proposition 1 becomes an invertible matrix $V$, the chain-chain block at $\delta=0$ still vanishes, and near it $G_{1N}\simeq-\delta\,(V^{-2})_{1N}$. The zero of $T$ between the end chain sites is then of order 2 instead of $2N$.

**Scatter of the side levels.** Let the side levels have independent Gaussian deviations $\xi_n$ of standard deviation $\sigma\ll v^2/t$, and set $E$ at their mean. The typical decay rate is the average of $\ln|2X_n|\simeq\ln[v^2/(t|\xi_n|)]$. From

$$\langle|\xi|^p\rangle=\sigma^p\,2^{p/2}\,\Gamma\!\left(\tfrac{p+1}{2}\right)/\sqrt\pi ,$$

the derivative at $p=0$ is $\langle\ln|\xi|\rangle=\ln\sigma-(\gamma+\ln2)/2$, where $\gamma$ is Euler's constant and the logarithmic derivative of the gamma function at $\tfrac12$ is $-\gamma-2\ln2$. Therefore

$$\kappa a\simeq\ln\frac{v^2}{t\sigma}+\frac{\gamma+\ln2}{2}. \tag{10}$$

## A gate-insulator example

Keep $\Delta=1$ eV, $t=3$ eV and $v=5$ eV, and take $a=0.26$ nm and $N=10$, a film of 2.60 nm. Equation (4) gives $E_c-e_s=(-5+\sqrt{125})/2=3.090$ eV and $E_v-e_s=(7-\sqrt{149})/2=-2.603$ eV. The gap is 5.693 eV, and (7) gives an edge mass of 0.680 electron masses.

Consider holes at the silicon valence edge under a negative gate. With a conduction-edge offset of 1.5 eV and a silicon gap of 1.1 eV, their energy at the interface is $\delta=3.090-1.5-1.1=0.490$ eV. A field of 4 MV/cm raises the levels towards the gate by 0.4 eV/nm, or $u=0.104$ eV per cell. The side level is crossed at $0.490/0.4=1.225$ nm, inside the film.

At the interface $\kappa a=2.840$, so $\kappa=10.92$ nm$^{-1}$. The parabola with the edge mass gives 6.81 nm$^{-1}$; matching the true value there would take a mass of 1.748 electron masses. Across the film the integral of $\kappa$ is 37.663, against 19.375 for the parabola. This parabola starts from the conduction edge. One drawn from the valence edge, the usual choice for holes, has a mass of 0.881 electron masses and gives 8.46 nm$^{-1}$ at the interface and 20.0 across the film.

The lattice term in (8) is $-0.216$, giving 37.447; the full matrix gives 37.468. With $z=4.71$, the omitted Stirling terms add $1/(24z)+1/[24(N-z)]=0.017$, most of the difference. Without the field, (5) would give about $10\times2.840=28.4$. For this polarity and starting energy the field strengthens the model barrier, because it carries the levels through the singularity.

The neglected effects change this picture unequally. In the list below the hole energy is held at $\delta=0.490$ eV, although $s$ and $w$ also move $E_c-e_s$: to 2.946 eV for $s=0.10$ eV, 3.451 eV for $w=+0.20$ eV and 2.735 eV for $w=-0.20$ eV. If the 1.5 eV offset is kept instead, $\kappa$ at the hole energy is 7.78, 12.40 and 9.97 nm$^{-1}$ and the barrier exponents are 21.3, 31.6 and 32.3 for these three cases.

- A side-side hopping $s=0.10$ eV has the energy scale $v\sqrt{s/t}=0.913$ eV, larger than $\delta$ at the interface. It makes $\kappa$ finite, 8.39 nm$^{-1}$ at $e_s$ with a maximum of 8.46 nm$^{-1}$ about 0.03 eV higher, and lowers it to 7.46 nm$^{-1}$ at the hole energy. The barrier exponent falls from 37.468 to 21.953, so $|G_{1N}|^2$ rises by a factor of $3\times10^{13}$.
- A cross coupling $w=0.20$ eV, taken alone, gives $\kappa=12.37$ nm$^{-1}$ at $e_s$. Away from $e_s$ its sign matters: at the hole energy $\kappa$ is 12.40 nm$^{-1}$ for $w=+0.20$ eV and 7.94 nm$^{-1}$ for $w=-0.20$ eV, and the barrier exponent falls to 30.1 and 28.5 respectively.
- A level scatter $\sigma=0.10$ eV, taken alone, gives 19.45 nm$^{-1}$ from (10). A random chain of 40,000 cells gives 19.49 nm$^{-1}$. This is the typical rate. The mean of $|G_{1N}|^2$, which sets an averaged current, involves $\langle\xi^2\rangle=\sigma^2$ per cell and corresponds to the smaller value $\ln[v^2/(t\sigma)]/a=17.0$ nm$^{-1}$.
- Averaging $|G_{1N}|^2$ at 300 K over holes within $12k_BT$ (0.31 eV) of the band edge, with a one-dimensional Boltzmann weight, multiplies its band-edge value by roughly 0.8. This is not the full thermal average. A hole 0.68 eV below the edge starts below $e_s$ and never crosses it; summing $\ln|2X_n|$ gives it an exponent near 25. Its $|G_{1N}|^2$ is then larger by about $e^{25}$, which nearly offsets its Boltzmann factor of about $e^{-26}$, so in this model the deeper holes cannot be neglected: extending the same average to 2 eV below the edge raises the factor to about 3, roughly three quarters of it from holes deeper than $12k_BT$. The Boltzmann weight from the band edge is itself an idealization. At 4 MV/cm a film of relative permittivity 16 to 25 holds about 4 to $6\times10^{13}$ holes per cm$^2$ in the silicon. These holes are degenerate and confined, with energies some tenths of an eV below the edge, and in this model such a shift changes $|G_{1N}|^2$ by orders of magnitude.
- Lateral motion that raises $e_0$ by 0.5 eV, with $e_s$ fixed, changes $\kappa a$ at the interface by 0.0097. The linear term in (2) predicts $0.5\times0.490/25=0.0098$.

The gap, offsets, thickness and field are roughly those of a hafnium-dioxide gate insulator on silicon, though the field is high, near the range where such films break down. The edge mass is far from typical: masses fitted to electron tunnelling in this oxide are roughly 0.1 to 0.2 electron masses. At fixed barrier height such masses would reduce the parabolic $\kappa$ to about 0.4 to 0.5 of its value here. Real stacks usually also contain a thin silicon-oxide layer, and defects can carry leakage; neither is included.

For the coupling strengths chosen above, the assumption that matters most is the absence of hopping between side orbitals; a larger $w$, near 0.5 eV, would matter as much. The side orbital is not a faithful stand-in for any one atomic orbital of the oxide: it carries a weight $v^2/(v^2+\delta_c^2)=0.72$ at the model's conduction edge, which in hafnium dioxide is mainly of hafnium $d$ character. Orbitals of like atoms in a real oxide do overlap with one another, and the modest $s$ above already removes more than 15 from the exponent. The divergence is therefore a property of the ideal chain, and its attenuation should not be used to predict the leakage of a real film. The full set of values is in the numerical output.

## Table of computed values

```
e0 - es = 1.0 eV, t = 3.0 eV, v = 5.0 eV
cell length a = 0.26 nm, cells N = 10, film = 2.60 nm
field = 4.0 MV/cm, rise per cell u = 0.104 eV
conduction offset = 1.5 eV, silicon gap = 1.1 eV
conduction edge Ec - es = 3.090 eV
valence edge Ev - es = -2.603 eV
gap = 5.693 eV
edge tunnelling mass = 0.680 electron masses
E-es (eV), kappa*a from eigenproblem, leading logarithm:
  1.000  2.1055  2.1203
  0.100  4.4263  4.4228
  0.010  6.7258  6.7254
  0.001  9.0281  9.0280
rise of kappa*a per decade, ln 10 = 2.3026
hole energy E - es at interface = 0.490 eV
kappa*a at hole energy = 2.840
kappa at hole energy = 10.92 1/nm
parabolic kappa at hole energy = 6.81 1/nm
energy-dependent mass there = 1.748 electron masses
depth where es is crossed = 1.225 nm
barrier exponent -ln(t|G|), full matrix = 37.468
integral of kappa dx = 37.663
lattice term -ln|2cos| = -0.216
parabolic integral = 19.375
side-side hopping s = 0.10 eV
  kappa at es = 8.39 1/nm
  kappa at hole energy = 7.46 1/nm
  energy scale v*sqrt(s/t) = 0.913 eV
  barrier exponent = 21.953
  factor on |G|^2 = 2.99e+13
cross coupling w = 0.20 eV: kappa at es = 12.37 1/nm
level scatter sigma = 0.10 eV: kappa at es = 19.45 1/nm
  same from random chain = 19.49 1/nm
temperature = 300 K, kT = 0.0259 eV
  thermal factor on |G|^2 = 0.846
lateral energy 0.5 eV in e0: change of kappa*a = 0.0097
```
